Kinematic peak reflectance and missing orders of a multilayer mirror

Premises and conventions

A plane wave of vacuum wavelength λ falls at normal incidence on a free-standing stack of N bilayers with sharp, flat interfaces. Each bilayer has a layer A of thickness d_A, facing the source, followed by a layer B of thickness d_B. Vacuum lies on both sides. The time factor is exp(−iωt), k = 2π/λ, and the complex refractive indices at λ are

n_j = ν_j + iκ_j, with ν_j > 0, κ_j ≥ 0 and j = A, B.

The optical period P and the optical thickness fraction Γ of layer A are

P = ν_A d_A + ν_B d_B, Γ = ν_A d_A / P, 0 < Γ < 1.

The m-th order is defined by the Bragg condition

P = mλ/2, m = 1, 2, 3, … (1)

The peak reflectance R_m is the reflectance at this condition. The field amplitude reflected at the interface from medium i to medium j is

ρ_ij = (n_i − n_j)/(n_i + n_j) = −ρ_ji. (2)

One passage through layer j multiplies the field by exp(iφ_j), where

φ_j = k n_j d_j = kν_j d_j + i a_j, a_j = kκ_j d_j. (3)

Two small quantities control the derivation:

S = 2N|ρ_BA| + 2|ρ_0B|, α = 2N(a_A + a_B). (4)

The index 0 denotes vacuum. S bounds the summed strength of all interfaces, and α is the exponent of the amplitude loss on a round trip through the stack. The premises are S ≪ 1, α ≪ 1 and |n_j − 1| ≪ 1.

Step 1. Reduction to single reflections

A film of B with zero thickness, inserted between the vacuum and the first layer A, leaves the fields unchanged. The sequence of media then reads 0, B, A, B, A, …, B, 0. It contains one interface 0B, N pairs BA and AB, and one interface B0. The absolute values of their reflection amplitudes add up to S.

The reflected field is a sum over paths that return to the source side. Each such path has an odd number 2q + 1 of reflections. It crosses every interface as often forwards as backwards, and a pair of opposite crossings gives the factor 1 − ρ². Since κ_j ≥ 0, propagation factors have absolute value at most 1. A path has q + 1 forward runs, so its crossing factors are bounded by exp[(q + 1)S²]. Summing over all choices of 2q + 1 interfaces bounds the contribution of these paths by

S^(2q+1) exp[(q + 1)S²].

Paths with three or more reflections therefore contribute O(S³). For paths with one reflection, replacing the crossing factors by 1 also changes the sum by O(S³). Single reflections with unit crossing factors thus give the amplitude up to O(S³).

Step 2. Sum over the bilayers

Let Q = exp[2i(φ_A + φ_B)] be the round-trip factor of one bilayer. Counting bilayers by s = 0, …, N − 1, the interface BA of bilayer s contributes ρ_BA Q^s. The following interface AB contributes −ρ_BA Q^s exp(2iφ_A). The two outer interfaces contribute ρ_0B and −ρ_0B Q^N. Hence

r = ρ_BA [1 − exp(2iφ_A)] Σ_s Q^s + ρ_0B (1 − Q^N) + O(S³). (5)

Without absorption, Q = exp(2iψ) with ψ = kP, and the geometric sum gives

|Σ_s Q^s|² = sin²(Nψ)/sin²ψ. (6)

A sum of N terms of unit modulus has modulus at most N. This bound is reached at ψ = mπ, where all terms are equal. This is condition (1), because kP = (2π/λ)(mλ/2) = mπ.

Step 3. Amplitude at the Bragg condition

With absorption, condition (1) gives Q = exp[−2(a_A + a_B)]. Every power Q^s in the sum, and Q^N as well, differs from 1 by O(α). The real part of φ_A is kν_A d_A = ΓkP = πmΓ, so exp(2iφ_A) = exp(2πimΓ) + O(α). The outer interfaces cancel to this order, and equation (5) becomes

r = N r_1 + O(Sα) + O(S³), r_1 = ρ_BA [1 − exp(2πimΓ)]. (7)

Here r_1 is the leading amplitude of one bilayer. Since |1 − exp(2πimΓ)| ≤ 2, N|r_1| ≤ 2N|ρ_BA| ≤ S. The premise S ≪ 1 therefore includes N|r_1| ≪ 1.

Step 4. Peak reflectance

Because both indices are close to 1, n_A + n_B = 2 to leading order and ρ_BA = (n_B − n_A)/2. Factoring out half the phase gives

1 − exp(2πimΓ) = −2i exp(πimΓ) sin(πmΓ).

The modulus of r_1 is therefore |n_A − n_B| |sin(πmΓ)|. Squaring N r_1 yields the leading-order result

R_m = N² |n_A − n_B|² sin²(πmΓ). (8)

The indices are those at the wavelength of the order considered. If λ is fixed, the optical period grows in proportion to m. If the layer thicknesses are fixed, λ changes with the order and the indices must be taken anew.

Step 5. Missing orders

For n_A ≠ n_B, expression (8) vanishes if and only if mΓ is an integer. If Γ = p/q in lowest terms, the missing orders are m = q, 2q, 3q, …. For Γ = 1/3 these are the orders 3, 6, 9, …. In every other order sin²(πmΓ) = 3/4.

The zero of (8) is a statement about the leading order. The characteristic matrices of the layers show what remains. With the magnetic field scaled so that a forward wave in medium j has H = n_j E, the fields at the front of a layer follow from those at its back through

M_j = [[cos φ_j, −i sin φ_j / n_j], [−i n_j sin φ_j, cos φ_j]]. (9)

Let M = (M_A M_B)^N. In the vacuum in front, E = 1 + r and H = 1 − r; behind the stack, E = H = t. Elimination of t gives

r = (M_11 + M_12 − M_21 − M_22)/(M_11 + M_12 + M_21 + M_22). (10)

If mΓ = p_A is an integer, then p_B = m − p_A is one too, and φ_j = πp_j + i a_j. Both layers are whole numbers of half-waves in optical thickness. Without absorption sin φ_j = 0, each M_j is the unit matrix up to a sign, and r = 0. For κ_A = κ_B = 0 the order is therefore missing for any N and any index contrast, without the premise S ≪ 1.

With weak absorption, cos φ_j = (−1)^(p_j) and −i sin φ_j = (−1)^(p_j) a_j to first order in a_j. Up to a common sign, which cancels in (10), the product is

M = [[1, N(a_A/n_A + a_B/n_B)], [N(a_A n_A + a_B n_B), 1]].

The numerator of (10) is already of first order in the a_j, so its denominator may be replaced by 2. The residual amplitude in a missing order is

r_res = (N/2) [a_A(1/n_A − n_A) + a_B(1/n_B − n_B)], a_j = πp_j κ_j/ν_j. (11)

Absorption thus fills in the missing order with a reflectance |r_res|² that is quadratic in the κ_j to leading order.

Numerical illustration: a model Mo/Si stack in third order

Layer A represents Mo and layer B represents Si in a model with assumed indices n_A = 0.92 + 0.006i and n_B = 0.999 + 0.002i at λ = 13.5 nm. The stack has N = 2 bilayers, Γ = 1/3 and m = 3. The results below belong to this model.

Condition (1) requires P = 20.25 nm. The thicknesses are d_A = ΓP/ν_A = 7.34 nm and d_B = (1 − Γ)P/ν_B = 13.5 nm. Layer A is one half-wave thick and layer B two half-waves. The small quantities are S = 0.167 and α = 0.132.

Since mΓ = 1, equation (8) gives R_3 = 0. The residual from absorption, equation (11), is |r_res|² = 1.20 × 10⁻⁵. The full characteristic matrix, equations (9) and (10), gives 1.08 × 10⁻⁵.

For comparison, the same indices, wavelength, order and number of bilayers with Γ = 1/2 give sin²(3π/2) = 1. Equation (8) then yields R_3 = 0.0250, and the full characteristic matrix yields 0.0233. The ratio of the two full-matrix reflectances, Γ = 1/3 to Γ = 1/2, is 4.6 × 10⁻⁴. In this model the change of thickness fraction suppresses the third order down to the residue left by absorption.